# Width at Which Electrons in a Strained AlAs Well Change Valley: a numerical check

```python
"""
Result under test: in an AlAs well compressed on GaAs (001), the lowest X
electrons switch from the out-of-plane valley Z to the in-plane valleys XY at
the larger root W of
    D(W) = E(W; m_t) - E(W; m_l) = S,
    S = Xi_u * f * (1 + 2*C12/C11).
E(W; m): ground level of a finite well of width W, depth V and mass m.
m_l, m_t: longitudinal and transverse X masses (units of the electron mass).
f: lattice mismatch (a_AlAs - a_GaAs)/a_AlAs; Xi_u: shear deformation potential.
C11, C12: elastic constants. Energies are in eV and lengths in nm inside.
Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

H2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/(2 m0), eV nm^2
KB = const.k / const.e

M_L, M_T = 1.1, 0.20
DEPTH = 0.15
XI_U = 5.8
C11, C12 = 125.0, 53.0
MISFIT_COLD, MISFIT_ROOM = 0.0019, 0.0014
MONOLAYER = 0.283
AL_BARRIER = 0.4
MB_L, MB_T = 1.2, 0.22
GAMMA_BARRIER = 0.13     # barrier Gamma edge above unstrained AlAs X edge
GAMMA_GAAS = -0.2        # GaAs Gamma edge from the same zero
DENSITY = 2e11 * 1e-14   # electrons per nm^2
FIELD = 0.02 * 0.1       # 0.02 MV/cm expressed in V/nm


def splitting(misfit, xi=XI_U):
    return xi * misfit * (1 + 2 * C12 / C11)


def level(width, mass, depth=DEPTH, barrier_mass=None):
    """Ground level from matching at the walls."""
    mb = mass if barrier_mass is None else barrier_mass

    def mismatch(energy):
        k = np.sqrt(mass * energy / H2)
        kappa = np.sqrt(mb * max(depth - energy, 0.0) / H2)
        return (k / mass * np.sin(k * width / 2)
                - kappa / mb * np.cos(k * width / 2))

    top = min(depth, H2 * np.pi**2 / (mass * width**2))
    return brentq(mismatch, 0.0, top, xtol=1e-14)


def confinement_gap(width, ml=M_L, mt=M_T, vl=DEPTH, vt=DEPTH,
                    mbl=None, mbt=None):
    return level(width, mt, vt, mbt) - level(width, ml, vl, mbl)


def crossing(split, **parameters):
    return brentq(lambda w: confinement_gap(w, **parameters) - split, 2.5, 20.0)


def grid_level(width, mass, barrier_mass=None, nwell=200, barrier=15.0,
               field=0.0):
    """Ground level by diagonalization, interfaces midway between nodes."""
    mb = mass if barrier_mass is None else barrier_mass
    h = width / nwell
    nb = int(round(barrier / h))
    z = (np.arange(nwell) + 0.5) * h - width / 2
    potential = np.concatenate([
        np.full(nb, DEPTH - field * width / 2), field * z,
        np.full(nb, DEPTH + field * width / 2)])
    masses = np.concatenate([np.full(nb, mb), np.full(nwell, mass),
                             np.full(nb, mb)])
    inner = 2 / (masses[:-1] + masses[1:])
    faces = np.concatenate([[1 / mb], inner, [1 / mb]]) * H2 / h**2
    return eigh_tridiagonal(faces[:-1] + faces[1:] + potential, -faces[1:-1],
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


def grid_gap(width, **options):
    return (grid_level(width, M_T, **options)
            - grid_level(width, M_L, **options))


def grid_crossing(split, **options):
    return brentq(lambda w: grid_gap(w, **options) - split, 4.0, 9.0, xtol=1e-6)


# Strain: minimize the cubic elastic energy at fixed in-plane strain -1.
def elastic_energy(ezz):
    exx = eyy = -1.0
    return (0.5 * C11 * (exx**2 + eyy**2 + ezz**2)
            + C12 * (exx * eyy + eyy * ezz + ezz * exx))


relaxation = minimize_scalar(elastic_energy).x
assert abs(relaxation - 2 * C12 / C11) < 1e-6
strain = MISFIT_COLD * np.diag([-1.0, -1.0, relaxation])
xi_d = 1.7  # arbitrary: must cancel from the splitting
valley = np.array([xi_d * np.trace(strain) + XI_U * n @ strain @ n
                   for n in np.eye(3)])
S = splitting(MISFIT_COLD)
assert np.allclose(valley - valley.mean(), [-S / 3, -S / 3, 2 * S / 3],
                   atol=1e-8)

# Levels from matching against diagonalization, with equal and unequal masses.
for width in (4.0, 6.0, 8.0):
    for mass, mb in ((M_L, M_L), (M_T, M_T), (M_L, MB_L), (M_T, MB_T)):
        assert abs(level(width, mass, barrier_mass=mb)
                   - grid_level(width, mass, mb)) < 2e-5

# Main crossing and convergence of its independent determination.
wc = crossing(S)
wc_grid = grid_crossing(S)
wc_fine = grid_crossing(S, nwell=400)
wc_cell = grid_crossing(S, barrier=22.0)
assert abs(wc - wc_grid) < 0.005
assert abs(wc - wc_fine) < 0.002
assert abs(wc_cell - wc_grid) < 0.001
assert grid_gap(wc - MONOLAYER) > S > grid_gap(wc + MONOLAYER)

# Number of crossings: bounds outside the scanned range, signs inside it.
scan = np.arange(0.05, 20.001, 0.05)
gaps = np.array([confinement_gap(w) for w in scan])
assert DEPTH - level(scan[0], M_L) < S and level(scan[-1], M_T) < S
assert np.count_nonzero(np.diff(np.sign(gaps - S))) == 2
assert np.all(gaps > 0)  # without compression Z stays lowest
peak = int(np.argmax(gaps))
w_low = brentq(lambda w: confinement_gap(w) - S, scan[0], scan[peak])
assert grid_gap(0.5 * w_low, nwell=20, barrier=60.0) < S
assert grid_gap(1.5 * w_low, nwell=20, barrier=60.0) > S

# Hard-wall formula tested as the limit of a very deep finite well.
w_hard = np.pi * np.sqrt(H2 * (1 / M_T - 1 / M_L) / S)
assert abs(crossing(S, vl=1e4, vt=1e4) - w_hard) < 0.02
assert w_hard > wc

# Slope of each level tested by finite differences of diagonalized levels.
slopes, effective_widths, energies = [], [], []
for mass in (M_L, M_T):
    energy = level(wc, mass)
    w_eff = wc + 2 / np.sqrt(mass * (DEPTH - energy) / H2)
    slope = -2 * energy / w_eff
    numeric = (grid_level(wc + 0.05, mass) - grid_level(wc - 0.05, mass)) / 0.1
    assert abs(numeric / slope - 1) < 3e-3
    slopes.append(slope)
    effective_widths.append(w_eff)
    energies.append(energy)
gap_slope = slopes[1] - slopes[0]
sensitivity = 1 / gap_slope
numeric_sensitivity = (grid_crossing(S + 5e-4) - grid_crossing(S - 5e-4)) / 1e-3
assert abs(numeric_sensitivity / sensitivity - 1) < 0.01

# Fermi energies tested by counting plane-wave states in a large square.
fermi_z = 2 * np.pi * H2 * DENSITY / M_T
fermi_xy = 2 * np.pi * H2 * DENSITY / (2 * np.sqrt(M_L * M_T))
side = 3000.0
kgrid = 2 * np.pi / side * np.arange(-120, 121)
kx, ky = np.meshgrid(kgrid, kgrid)
for fermi, mx, my, valleys in ((fermi_z, M_T, M_T, 1), (fermi_xy, M_L, M_T, 2)):
    states = np.count_nonzero(H2 * (kx**2 / mx + ky**2 / my) < fermi)
    assert abs(2 * valleys * states / side**2 / DENSITY - 1) < 0.02
window_thin = crossing(S + fermi_z)
window_thick = crossing(S - fermi_xy)

# Effects left out of the main model, each applied alone.
shift_mass = crossing(S, mbl=MB_L, mbt=MB_T) - wc
relative_strain = (1 - AL_BARRIER) * S
shift_barrier = crossing(S, vl=DEPTH - 2 * relative_strain / 3,
                         vt=DEPTH + relative_strain / 3) - wc
shift_field = grid_crossing(S, field=FIELD) - wc_grid
room_split = splitting(MISFIT_ROOM)
wc_room = crossing(room_split)
z_level = energies[0] + 2 * S / 3

print(f"Rough masses m_l, m_t: {M_L:.2f}, {M_T:.2f} electron masses")
print(f"Rough well depth V: {DEPTH:.3f} eV")
print(f"Rough Xi_u: {XI_U:.1f} eV")
print(f"Rough C11, C12: {C11:.0f}, {C12:.0f} GPa")
print(f"Rough mismatch, few K: {100*MISFIT_COLD:.2f} %")
print(f"Out-of-plane strain e_zz: {100*strain[2, 2]:.3f} %")
print(f"Strain splitting S: {1e3*S:.2f} meV")
print(f"Valley shifts XY, Z from mean: {-1e3*S/3:.2f}, {2e3*S/3:.2f} meV")
print(f"hbar^2/(2 m0): {H2:.5f} eV nm^2")
print(f"Hard-wall crossing width: {w_hard:.2f} nm")
print(f"Finite-well crossing width W_c: {wc:.3f} nm")
print(f"W_c in monolayers of {MONOLAYER:.3f} nm: {wc/MONOLAYER:.1f}")
print(f"W_c from diagonalization: {wc_grid:.4f} nm")
print(f"Shift on halving mesh: {wc_fine-wc_grid:.5f} nm")
print(f"Shift on barrier 15 to 22 nm: {wc_cell-wc_grid:.6f} nm")
print(f"Confinement levels Z, XY at W_c: "
      f"{1e3*energies[0]:.2f}, {1e3*energies[1]:.2f} meV")
print(f"W + 2/kappa for Z, XY at W_c: "
      f"{effective_widths[0]:.2f}, {effective_widths[1]:.2f} nm")
for width in (4.0, 5.0, 6.0, 7.0, 8.0):
    el, et = level(width, M_L), level(width, M_T)
    print(f"W={width:.0f} nm: E(m_l), E(m_t), E_XY-E_Z = "
          f"{1e3*el:.2f}, {1e3*et:.2f}, {1e3*(et-el-S):+.2f} meV")
print(f"Largest D: {1e3*gaps[peak]:.1f} meV at W={scan[peak]:.2f} nm")
print(f"Formal thin-well crossing: {w_low:.2f} nm")
print(f"Slope dD/dW at W_c: {1e3*gap_slope:.2f} meV/nm")
print(f"Sensitivity dW_c/dS: {sensitivity/1e3:.3f} nm/meV")
print(f"Gap change per monolayer: {1e3*abs(gap_slope)*MONOLAYER:.2f} meV")
print(f"Barrier masses {MB_L:.2f}, {MB_T:.2f}: W_c shift {shift_mass:+.3f} nm")
print(f"Barrier strain, Al fraction {AL_BARRIER:.1f}: "
      f"W_c shift {shift_barrier:+.3f} nm")
print(f"Field {FIELD*10:.3f} MV/cm: W_c shift {shift_field:+.3f} nm")
print(f"Room mismatch {100*MISFIT_ROOM:.2f} %: S={1e3*room_split:.2f} meV, "
      f"W_c={wc_room:.2f} nm")
print(f"Thermal energy at 4, 300 K: {4e3*KB:.2f}, {300e3*KB:.1f} meV")
print(f"Sheet density: {DENSITY*1e14:.1e} cm^-2")
print(f"Fermi energies Z, XY: {1e3*fermi_z:.2f}, {1e3*fermi_xy:.2f} meV")
print(f"Mixed-filling window: {window_thin:.2f} to {window_thick:.2f} nm")
for xi in (5.0, 7.0):
    print(f"Xi_u={xi:.1f} eV: W_c={crossing(splitting(MISFIT_COLD, xi)):.2f} nm")
for depth in (0.12, 0.18):
    print(f"V={depth:.2f} eV: W_c={crossing(S, vl=depth, vt=depth):.2f} nm")
for mt in (0.18, 0.22):
    print(f"m_t={mt:.2f}: W_c={crossing(S, mt=mt):.2f} nm")
for ml in (0.9, 1.3):
    print(f"m_l={ml:.2f}: W_c={crossing(S, ml=ml):.2f} nm")
print(f"Rough Gamma edges, barrier and GaAs, from AlAs X: "
      f"{GAMMA_BARRIER:+.2f}, {GAMMA_GAAS:+.2f} eV")
print(f"Escape energy to barrier Gamma: {1e3*(GAMMA_BARRIER-z_level):.0f} meV")
print("checks complete")
```

It prints:

```
Rough masses m_l, m_t: 1.10, 0.20 electron masses
Rough well depth V: 0.150 eV
Rough Xi_u: 5.8 eV
Rough C11, C12: 125, 53 GPa
Rough mismatch, few K: 0.19 %
Out-of-plane strain e_zz: 0.161 %
Strain splitting S: 20.36 meV
Valley shifts XY, Z from mean: -6.79, 13.58 meV
hbar^2/(2 m0): 0.03810 eV nm^2
Hard-wall crossing width: 8.69 nm
Finite-well crossing width W_c: 5.933 nm
W_c in monolayers of 0.283 nm: 21.0
W_c from diagonalization: 5.9331 nm
Shift on halving mesh: 0.00006 nm
Shift on barrier 15 to 22 nm: -0.000000 nm
Confinement levels Z, XY at W_c: 7.18, 27.54 meV
W + 2/kappa for Z, XY at W_c: 6.92, 8.43 nm
W=4 nm: E(m_l), E(m_t), E_XY-E_Z = 13.80, 46.06, +11.89 meV
W=5 nm: E(m_l), E(m_t), E_XY-E_Z = 9.59, 34.79, +4.84 meV
W=6 nm: E(m_l), E(m_t), E_XY-E_Z = 7.04, 27.11, -0.30 meV
W=7 nm: E(m_l), E(m_t), E_XY-E_Z = 5.39, 21.68, -4.07 meV
W=8 nm: E(m_l), E(m_t), E_XY-E_Z = 4.25, 17.72, -6.90 meV
Largest D: 53.9 meV at W=1.55 nm
Formal thin-well crossing: 0.46 nm
Slope dD/dW at W_c: -4.46 meV/nm
Sensitivity dW_c/dS: -0.224 nm/meV
Gap change per monolayer: 1.26 meV
Barrier masses 1.20, 0.22: W_c shift -0.125 nm
Barrier strain, Al fraction 0.4: W_c shift +0.061 nm
Field 0.020 MV/cm: W_c shift +0.039 nm
Room mismatch 0.14 %: S=15.01 meV, W_c=7.42 nm
Thermal energy at 4, 300 K: 0.34, 25.9 meV
Sheet density: 2.0e+11 cm^-2
Fermi energies Z, XY: 2.39, 0.51 meV
Mixed-filling window: 5.44 to 6.05 nm
Xi_u=5.0 eV: W_c=6.63 nm
Xi_u=7.0 eV: W_c=5.11 nm
V=0.12 eV: W_c=5.54 nm
V=0.18 eV: W_c=6.21 nm
m_t=0.18: W_c=6.40 nm
m_t=0.22: W_c=5.52 nm
m_l=0.90: W_c=5.62 nm
m_l=1.30: W_c=6.14 nm
Rough Gamma edges, barrier and GaAs, from AlAs X: +0.13, -0.20 eV
Escape energy to barrier Gamma: 109 meV
checks complete
```
